# Accumulation Capacitance of n-Type ZnO: Locating the Ten-Percent Boltzmann Error

## Definitions and conventions

A planar n-type ZnO electrode fills $x>0$, with the electrolyte at $x<0$. The electrostatic potential $\phi(x)$ is measured from the neutral bulk, and $q>0$ is the elementary charge. An electron has potential energy $-q\phi$, so $\phi>0$ at the surface lowers the conduction band there and attracts electrons: this is accumulation. The band bending in thermal units is

$$v(x)=\frac{q\phi(x)}{kT},\qquad v_s=v(0),$$

positive in accumulation and negative in depletion.

The donors have uniform density $N_D$ and are fully ionised. The conduction band is parabolic with mass $m$. Holes, surface states and current are left out, and electrons respond to the local potential as they would in a uniform crystal. The last assumption is the weakest and is examined at the end.

Let $\eta$ be the Fermi level minus the local band edge, divided by $kT$. It equals $\eta_b$ in the bulk and $\eta_b+v$ elsewhere, since the Fermi level is flat. The capacitance $C$ is the differential capacitance per area of the space charge alone. The subscripts B and FD denote Boltzmann and Fermi-Dirac statistics. They are compared at equal $N_D$ and equal $v_s$, each with its own neutral bulk, and the ten-percent point is defined by

$$C_B=1.1\,C_{FD}.$$

The error is thus relative to the Fermi-Dirac value.

## The naive scheme and its fault

With Boltzmann statistics the density is $n=N_De^{v}$. Its capacitance, derived below as a special case, grows as $e^{v_s/2}$. The growth stays exponential because Boltzmann statistics set no limit on how many electrons share a state. Once the surface Fermi level nears the band edge, Pauli exclusion forces added electrons to higher energy, and the density rises more slowly.

The replacement starts from the density of states. With $\lambda^2=\hbar^2/(2mkT)$ and $y$ the electron energy above the band edge in units of $kT$,

$$n=\frac{1}{2\pi^2\lambda^3}\int_0^\infty\frac{\sqrt y\,dy}{1+e^{y-\eta}}=N_cF_{1/2}(\eta),\qquad N_c=\frac{1}{4\pi^{3/2}\lambda^3}.$$

The normalised integrals are

$$F_{1/2}=\frac{2}{\sqrt\pi}\int_0^\infty \sqrt y\,f\,dy,\qquad F_{3/2}=\frac{4}{3\sqrt\pi}\int_0^\infty y^{3/2}f\,dy,$$

where $f=1/(1+e^{y-\eta})$. Because $\partial f/\partial\eta=-\partial f/\partial y$, integration by parts gives $F_{3/2}'=F_{1/2}$. We also define $F_{-1/2}=F_{1/2}'$. Expanding $f=e^{\eta-y}-e^{2(\eta-y)}+\dots$ for $\eta<0$ gives

$$F_j(\eta)=e^\eta-2^{-(j+1)}e^{2\eta}+\dots,$$

whose first term is the Boltzmann limit.

## Capacitance without solving for the profile

The charge density is $q(N_D-n)$. Poisson's equation $\phi''=-q(N_D-n)/\varepsilon$ becomes

$$v''=\frac{q^2}{\varepsilon kT}(n-N_D).$$

Multiply by $v'$ and integrate from the bulk, where $v=v'=0$, to the surface:

$$\tfrac12 v'(0)^2=\frac{q^2}{\varepsilon kT}\,G,\qquad G=\int_0^{v_s}(n-N_D)\,dv.$$

Since $F_{3/2}'=F_{1/2}$, the integral is elementary:

$$G=N_c\left[F_{3/2}(\eta_b+v_s)-F_{3/2}(\eta_b)\right]-N_Dv_s.$$

Let $Q$ be the magnitude of the net space charge per area in accumulation, that is, of the electron charge in excess of the donor charge. Gauss's law gives $Q=\varepsilon E_s$, where $E_s=(kT/q)|v'(0)|$ is the magnitude of the surface field. Hence

$$Q=\varepsilon\frac{kT}{q}\sqrt{\frac{2q^2G}{\varepsilon kT}}=\sqrt{2\varepsilon kT\,G}.$$

Differentiating $Q^2$ gives $Q\,dQ=\varepsilon kT(n_s-N_D)\,dv_s$, where $n_s=n(0)$. With $d\phi_s=(kT/q)\,dv_s$,

$$C_{FD}=\frac{dQ}{d\phi_s}=\frac{\varepsilon q(n_s-N_D)}{Q}=q|n_s-N_D|\sqrt{\frac{\varepsilon}{2kT\,G}}.$$

The absolute value covers depletion, where the charge and $n_s-N_D$ both change sign.

At flat band the expression is $0/0$. There $n_s-N_D\approx N_cF_{-1/2}(\eta_b)v_s$ and $G\approx N_cF_{-1/2}(\eta_b)v_s^2/2$, so

$$C_{FD}(0)=q\sqrt{\frac{\varepsilon N_cF_{-1/2}(\eta_b)}{kT}}.$$

For Boltzmann statistics, $G=N_D(e^{v_s}-1-v_s)$. With the Debye length $L_D^2=\varepsilon kT/(q^2N_D)$,

$$C_B=\frac{\varepsilon}{L_D}\frac{|e^{v_s}-1|}{\sqrt{2(e^{v_s}-1-v_s)}},\qquad C_B(0)=\frac{\varepsilon}{L_D}.$$

Both capacitances carry the factor $\sqrt\varepsilon$. Their ratio depends on $v_s$ and $r=N_D/N_c$ alone, so in this model the permittivity does not affect the ten-percent point.

## Why a search in accumulation can fail

A root finder started at flat band and sent towards accumulation presumes that the error there is below ten percent. Neutrality requires $F_{1/2}(\eta_b)=r$, and the flat-band formulas give

$$\left[\frac{C_B(0)}{C_{FD}(0)}\right]^2=\frac{N_D}{N_cF_{-1/2}(\eta_b)}=\frac{F_{1/2}(\eta_b)}{F_{-1/2}(\eta_b)}.$$

To first order in density this is $1+(2^{-1/2}-2^{-3/2})r\approx1+0.354\,r$. Setting it to $1.1^2=1.21$ gives $r\approx0.59$. Solving with the full integrals gives the threshold $r_*=0.604$.

Below $r_*$ the ratio starts under 1.1 and grows without bound, so a root exists in accumulation. Its uniqueness rests on computation: for six values of $r$ from $10^{-4}$ to 3, the ratio rose at every step of an 80-point scan from 0.1 to 12 $kT$. The same behaviour means that above $r_*$ the error stays above ten percent throughout the scanned accumulation range.

A bulk Fermi level at the band edge corresponds to $r=F_{1/2}(0)=0.765$, already above threshold, with a flat-band error of 12.5%. The word "degenerate" therefore needs care. If it describes the accumulation layer on a non-degenerate bulk, the ten-percent point can lie in accumulation. If the bulk Fermi level is above the band edge, the point must be sought in depletion.

## The scheme

1. Substitute $y=t^2$, which removes the square root at the band edge:

$$F_{1/2}=\frac{4}{\sqrt\pi}\int_0^\infty t^2f\,dt,\quad F_{3/2}=\frac{8}{3\sqrt\pi}\int_0^\infty t^4f\,dt,\quad F_{-1/2}=\frac{4}{\sqrt\pi}\int_0^\infty t^2f(1-f)\,dt.$$

The integrands are smooth and even in $t$, so their odd derivatives vanish at $t=0$, and they are negligible at the upper end. The end corrections of the trapezoidal rule then disappear, and a uniform grid suffices. The numbers here use a step of 0.05 up to $t=10$, which requires $\eta$ to stay well below 100.

2. Solve $F_{1/2}(\eta_b)=r$ by bracketing.

3. Evaluate the flat-band ratio from its limit, because the general formula subtracts nearly equal numbers there.

4. If that ratio is below 1.1, bracket the root of $C_B/C_{FD}-1.1$ in $v_s>0$. Otherwise bracket it in $v_s<0$ and scan further into depletion for another point where the error reaches ten percent in magnitude.

A good first guess exists for light doping. When $r\ll1$ and $e^{v_s}\gg1$, the terms in $N_D$ and $v_s$ are small, and

$$C_B^2\to\frac{\varepsilon q^2}{2kT}N_De^{v_s},\qquad C_{FD}^2\to\frac{\varepsilon q^2}{2kT}\frac{N_cF_{1/2}^2(\eta_s)}{F_{3/2}(\eta_s)},\qquad \eta_s=\eta_b+v_s.$$

Here $r\approx e^{\eta_b}$, so $N_De^{v_s}\approx N_ce^{\eta_s}$. The criterion becomes

$$\frac{e^{\eta_s}F_{3/2}(\eta_s)}{F_{1/2}^2(\eta_s)}=1.21.$$

The first correction to the left side is $(2\cdot2^{-3/2}-2^{-5/2})e^{\eta_s}=0.530\,e^{\eta_s}$, which puts the root near $\eta_s=-0.93$. The full equation gives $-0.879$. Hence

$$v_*\approx\ln\frac{N_c}{N_D}-0.879.$$

The Boltzmann capacitance is ten percent wrong while the surface Fermi level is still almost one $kT$ below the band edge.

## A lightly doped electrode

Take $T=298.15$ K, $kT=25.69$ meV, $m=0.28$ free-electron masses, relative permittivity 8.5 and $N_D=10^{17}$ cm$^{-3}$. Then $\lambda=2.30$ nm, $N_c=3.68\times10^{18}$ cm$^{-3}$ and $r=0.0271$, far below threshold. The Debye length is 10.99 nm and $\varepsilon/L_D=0.685$ µF/cm².

The light-doping law gives $3.6065-0.8788=2.7277$, or 70.1 meV. The full root is

$$v_*=2.785,\qquad \phi_s=71.6\ \text{mV},$$

which is a band bending of 71.6 meV. At this point $e^{v_*}=16.21$, and

$$C_B=0.685\times\frac{15.21}{\sqrt{2(15.21-2.785)}}=2.09\ \mu\text{F/cm}^2.$$

For Fermi-Dirac statistics, $n_s=1.428\times10^{18}$ cm$^{-3}$ and the surface field is 0.112 MV/cm. Since $Q=\varepsilon E_s$, the capacitance is $q(n_s-N_D)/E_s$:

$$C_{FD}=\frac{1.602\times10^{-19}\times1.328\times10^{18}}{1.120\times10^{5}}\ \text{F/cm}^2=1.90\ \mu\text{F/cm}^2.$$

The Boltzmann surface density is $1.621\times10^{18}$ cm$^{-3}$, an error of 13.5%. A ten-percent criterion on density would therefore select a different band bending.

| Bending (meV) | $C_{FD}$ (µF/cm²) | $C_B$ (µF/cm²) | Error (%) |
|---:|---:|---:|---:|
| 0 | 0.68 | 0.69 | 0.5 |
| 50 | 1.38 | 1.44 | 4.4 |
| 100 | 2.76 | 3.50 | 27 |
| 200 | 5.37 | 23.8 | 343 |
| 300 | 6.63 | 166 | 2407 |

The slow rise of $C_{FD}$ follows from the strongly degenerate limit. For $\eta_s\gg1$, $f$ is nearly a step, so $F_{1/2}\to4\eta_s^{3/2}/(3\sqrt\pi)$ and $F_{3/2}\to8\eta_s^{5/2}/(15\sqrt\pi)$. Thus

$$\frac{F_{1/2}^2}{2F_{3/2}}\to\frac{5}{3\sqrt\pi}\eta_s^{1/2},\qquad C_{FD}\to q\sqrt{\frac{\varepsilon N_c}{kT}}\left(\frac{5}{3\sqrt\pi}\right)^{1/2}\eta_s^{1/4}.$$

The quarter power replaces the Boltzmann exponential. At 300 meV, $\eta_s\approx8.1$ and this limit gives about 6.8 µF/cm², close to the tabulated 6.63. These high-bending values describe the local model only: at 300 meV the equivalent thickness $\varepsilon/C_{FD}=1.1$ nm is smaller than $\lambda=2.3$ nm, so electrons cannot respond locally as assumed.

## A degenerate bulk

Now set $N_D=10^{19}$ cm$^{-3}$ and keep the other parameters. Then $r=2.71$ and $\eta_b=1.92$. At flat band $C_B=6.85$ and $C_{FD}=4.98$ µF/cm², an error of 37.7%. There is no accumulation root to find. The search in depletion gives $v_*=-1.215$, a band bending of $-31.2$ meV.

Further into depletion the error changes sign. When the surface is almost empty of electrons, $F_{3/2}(\eta_s)\approx0$, and

$$G\approx N_D\left(|v_s|-\frac{F_{3/2}(\eta_b)}{F_{1/2}(\eta_b)}\right).$$

Boltzmann statistics put 1 in place of the fraction. Exclusion raises the electron pressure $N_ckTF_{3/2}$ above $nkT$, so the fraction exceeds 1, $G$ is smaller and $C_{FD}$ is larger than $C_B$. Both capacitances fall towards zero as $|v_s|$ grows, and their ratio tends to 1. On a 500-point scan down to $-40\,kT$ the most negative error is $-4.9\%$, so no second ten-percent point appears there. This depends on doping: the most negative error reaches $-10\%$ at $r\approx7.2$, about $2.7\times10^{19}$ cm$^{-3}$, and is about $-17\%$ at $10^{20}$ cm$^{-3}$, where further ten-percent points appear in depletion. Holes remain excluded throughout this scan.

## What a real interface changes

The mass, permittivity and light doping are rough values for ZnO crystals; intentionally doped conducting films can lie far above $10^{19}$ cm$^{-3}$. The estimates below are for the light electrode at 71.6 meV unless stated otherwise.

The largest correction found is confinement. A high barrier makes the electron wavefunctions vanish at the surface, whereas the local density is greatest there. The scale of the effect follows from the thermal kernel of a free particle, proportional to $e^{-(x-x')^2/4\lambda^2}$. A hard wall subtracts the kernel of an image point at $x'=-x$, so at flat band and low density

$$n(x)=n_{\rm bulk}\left(1-e^{-x^2/\lambda^2}\right).$$

The missing thickness is $\int_0^\infty e^{-x^2/\lambda^2}dx=\sqrt\pi\,\lambda/2=2.0$ nm. This is not small beside the equivalent dielectric thickness $\varepsilon/C_{FD}=4.0$ nm.

For the bent band, the Schrödinger equation with $\psi_i(0)=0$ was solved together with Poisson's equation on a grid of 0.25 nm spacing and 80 nm depth, using

$$n(x)=\frac{mkT}{\pi\hbar^2}\sum_i|\psi_i(x)|^2\ln\left(1+e^{(E_F-E_i)/kT}\right).$$

Here $E_i$ are the subband energies and $E_F$ is the Fermi level. Differentiating the surface charge with respect to $\phi_s$ gives $C=1.14$ µF/cm², 40% below the local value. Replacing $\ln(1+e^z)$ by $e^z$, with the Boltzmann bulk level, gives the corresponding Boltzmann result. Its error is 2.1% at 71.6 meV and 3.3% at 97.3 meV. Thus 71.6 meV is the ten-percent point of the local model, not of the hard-wall subband model, whose error is 9.6% at 200 meV and about 16% at 300 meV, so that its own point lies slightly above 200 meV. The cause of the smaller error was not isolated. A finite barrier would let the wavefunctions enter the electrolyte side and is not included.

Incomplete ionisation of the donors also matters. For a level 50 meV below the band edge with spin degeneracy 2, the ionised density is

$$N_D^+=\frac{N_D}{1+2e^{\eta+\delta}},\qquad \delta=\frac{50\ \text{meV}}{kT}.$$

Using it in both bulk neutrality and $G$ leaves 77% of the donors ionised in the bulk and lowers $C_{FD}$ by 9.6% at the same band bending. By contrast, replacing the parabolic relation by $E(1+\alpha E)=\hbar^2k^2/2m$, with $k$ here the wavenumber and a rough $\alpha=0.2$ eV$^{-1}$, changes $C_{FD}$ by 0.25%.

Exchange between electrons is also left out. For a uniform gas its first-order energy density is

$$e_x=-\frac{q^2}{4\varepsilon}\int_0^\infty R\,\rho_1^2(R)\,dR,$$

where $\rho_1(R)$ is the spin-summed one-particle density matrix at separation $R$. This follows from the exchange energy $-\tfrac12\sum_\sigma|\rho_\sigma|^2q^2/(4\pi\varepsilon R)$ with $\rho_\sigma=\rho_1/2$, integrated over shells $4\pi R^2dR$. The shift $de_x/dn$ is $-7.1$ meV at the surface density and $-0.6$ meV in the bulk. In a local treatment, the difference of 6.5 meV reduces the bending needed for a given surface density by about 9% of 71.6 meV. The effect on the capacitance is larger. At a fixed bending of 71.6 meV, adding the density-dependent shift to the local Fermi-Dirac model raises its capacitance by about 24%, to 2.35 µF/cm². This exceeds $C_B=2.09$ µF/cm², so in this estimate the Boltzmann error changes sign. This first-order estimate is not controlled, because screening and correlation are left out and are not small. With $\kappa^2=q^2N_cF_{-1/2}(\eta)/(\varepsilon kT)$, the classical Debye-Hückel shift $-q^2\kappa/(8\pi\varepsilon)$ is about $-27$ meV at the surface density and $-8$ meV in the bulk, larger than the exchange shifts. Since $q^2\kappa/(4\pi\varepsilon kT)\approx2$ at the surface, that formula gives only the scale, and the effect on the capacitance is not sized.

A measured capacitance also contains the Helmholtz layer in series. With a rough constant value of 15 µF/cm²,

$$C_{\rm tot}=\frac{1.90\times15}{1.90+15}=1.69\ \mu\text{F/cm}^2,$$

and the Boltzmann error of the total falls to 8.8%. The space charge of 0.084 µC/cm² adds 5.6 mV across this layer relative to flat band, so electrode potential and band bending are not interchangeable. At 300 meV the series totals of the local model are 4.6 and 13.8 µF/cm² for Fermi-Dirac and Boltzmann statistics: the Helmholtz layer hides much of the local Boltzmann divergence without correcting it. In the hard-wall model the space-charge values at 300 meV are only about 3.5 and 4.0 µF/cm², so most of that gap belongs to the local approximation.

Temperature and mass enter the ten-percent point through $N_c\propto(mT)^{3/2}$, and temperature also sets the unit $kT$. At fixed $N_D$, heating to 333.15 K moves the local-model point to 84.6 meV. At the original temperature, a mass of 0.24 moves it to 65.9 meV. The uncertainty in mass alone therefore makes "about 70 meV" a more suitable statement than the full numerical root, and even that holds only for $N_D=10^{17}$ cm$^{-3}$ with fully ionised donors, within the local model without exchange. The hard-wall estimate above shows that it should not be carried over to a measured electrode whose surface barrier is high. Surface states and reduction currents, which can accompany accumulation in an electrolyte, would need separate treatment.
